Student: I have a process-gas model of BCl₃ molecules, each rigid, and I integrate it with RATTLE. After the positions are corrected, the code corrects the velocities as well. What exactly does that second correction do, and does it change the trajectory?

Lecturer: Three statements answer that, and I will derive them twice. First, the correction is a linear projection,

  v = P v*, P = 1 − M⁻¹ Gᵀ Z⁻¹ G, Z = G M⁻¹ Gᵀ.

Second, it removes the kinetic energy ½ (G v*)ᵀ Z⁻¹ (G v*). Third, RATTLE and Verlet with SHAKE generate the same positions, given matching starts and the same root of the position constraints.

Student: Fix the symbols first.

Lecturer: The column q holds all Cartesian coordinates, M is the diagonal matrix of positive masses, h is the time step, and F(q) is the force without constraint forces. The constraints are g(q) = 0, and G = ∂g/∂q has one row per constraint. A subscript n means "at step n", so Gₙ = G(qₙ). The velocity before the second correction is v*. The rows of G are taken to be linearly independent. Then aᵀZa = (Gᵀa)ᵀ M⁻¹ (Gᵀa) is positive for every a ≠ 0, so Z is invertible.

Student: For BCl₃ I would fix all six interatomic distances. Four atoms have 12 coordinates, a rigid body has 6 freedoms, so six constraints fit.

Lecturer: The count fits, but the rows are dependent. The model assumes a planar molecule with boron at the centre of an equilateral chlorine triangle. All six distance gradients then lie in the molecular plane, where the four atoms have 8 velocity components. The gradients give zero on the 3 rigid motions within the plane, so their rank is at most 8 − 3 = 5. Z is singular.

Student: Which six do I take instead?

Lecturer: Take the three Cl–Cl distances, each as ½(|rᵢ − rⱼ|² − D²) = 0, and the three components of

  r_B − (r₁ + r₂ + r₃)/3 = 0.

Suppose a combination of these rows vanishes. The boron entries occur in the last three rows alone, so those coefficients are zero. At atom 1 the remainder is a combination of r₁₂ and r₁₃, which are not parallel, so these two coefficients vanish. Atom 2 then removes the last one. The six rows are independent.

ROUTE 1: SOLVE FOR THE MULTIPLIERS

Student: Write the algorithm down before you project anything.

Lecturer: One RATTLE step has two stages. Stage one is

  qₙ₊₁ = qₙ + h vₙ + (h²/2) M⁻¹ (Fₙ − Gₙᵀ λₙ), with λₙ chosen so that g(qₙ₊₁) = 0.

Stage two is

  v*ₙ₊₁ = (qₙ₊₁ − qₙ)/h + (h/2) M⁻¹ Fₙ₊₁,
  vₙ₊₁ = v*ₙ₊₁ − (h/2) M⁻¹ Gₙ₊₁ᵀ νₙ₊₁, with νₙ₊₁ chosen so that Gₙ₊₁ vₙ₊₁ = 0.

The velocity condition is the time derivative of g(q) = 0.

Student: Stage one needs a nonlinear solver. Why would stage two be any easier?

Lecturer: The positions are already fixed there, so G is a constant matrix. Drop the index and write κ = (h/2)ν. Then v = v* − M⁻¹Gᵀκ, and the condition G v = 0 reads

  G v* − Z κ = 0, so κ = Z⁻¹ G v*.

Substitution gives v = (1 − M⁻¹ Gᵀ Z⁻¹ G) v* = P v*. Applying P again changes nothing, since G v = 0 makes the second correction zero. So P is a projection.

Student: And the energy? A correction could just as well add some.

Lecturer: Insert v into ½ vᵀMv:

  ½ vᵀMv = ½ v*ᵀMv* − (G v*)ᵀκ + ½ κᵀZκ.

With κ = Z⁻¹Gv*, the last two terms are −1 and +½ times (G v*)ᵀZ⁻¹(G v*). The energy removed is therefore

  ΔK = ½ (G v*)ᵀ Z⁻¹ (G v*).

Z⁻¹ is positive definite, so ΔK ≥ 0, with equality when G v* = 0.

Student: Show me one bond, with the signs.

Lecturer: Let r = rᵢ − rⱼ with |r| = d, let v*ᵢⱼ = v*ᵢ − v*ⱼ, and let μ = mᵢmⱼ/(mᵢ + mⱼ). For g = ½(|r|² − d²) the row G has entries r at atom i and −r at atom j. Hence G v* = r·v*ᵢⱼ and Z = d²(1/mᵢ + 1/mⱼ) = d²/μ. The corrections are

  δvᵢ = −(μ/mᵢ) (r·v*ᵢⱼ) r/d²,
  δvⱼ = +(μ/mⱼ) (r·v*ᵢⱼ) r/d²,

and the energy removed is ΔK = μ (r·v*ᵢⱼ)²/(2d²).

Student: Then I can run that formula once over each of the three Cl–Cl bonds and be finished.

Lecturer: Not in general. Correct bond 12, then bond 13. The second correction shifts v₁ along r₁₃, and r₁₂·r₁₃ = D²/2 in an equilateral triangle. If that shift is nonzero, r₁₂·v₁₂ is nonzero again. The off-diagonal elements of Z carry this coupling, and solving Zκ = Gv* treats all bonds together.

Student: Now the trajectory. SHAKE has no velocity stage, so how can the positions agree?

Lecturer: Eliminate the velocities. Stage two, arriving at step n, gives

  vₙ = (qₙ − qₙ₋₁)/h + (h/2) M⁻¹ (Fₙ − Gₙᵀ νₙ).

Stage one, leaving step n, gives

  (qₙ₊₁ − qₙ)/h = vₙ + (h/2) M⁻¹ (Fₙ − Gₙᵀ λₙ).

Insert the first into the second and multiply by h:

  qₙ₊₁ − 2qₙ + qₙ₋₁ = h² M⁻¹ (Fₙ − Gₙᵀ Λₙ), Λₙ = (λₙ + νₙ)/2.

Together with g(qₙ₊₁) = 0, this is Verlet with SHAKE, whose multiplier is Λₙ.

Student: The two codes solve for different multipliers. Why should they land on the same point?

Lecturer: Both look for qₙ₊₁ on the constraint surface, and both look in the set

  2qₙ − qₙ₋₁ + h² M⁻¹Fₙ − M⁻¹Gₙᵀσ, with σ free.

The equation for σ is the same. It can have more than one root: for one bond it is quadratic in σ. So I require that both solvers take the same root. If qₙ₋₁ and qₙ agree, then qₙ₊₁ agrees, and induction carries this along the whole sequence.

Student: Induction needs a start. RATTLE starts from q₀ and v₀, SHAKE from q₀ and q₁.

Lecturer: Given q₀ and v₀, hand RATTLE's q₁ to SHAKE. Given q₀ and q₁, set

  v₀ = P₀ [(q₁ − q₀)/h − (h/2) M⁻¹F₀].

The bracket differs from v₀ by a vector of the form M⁻¹G₀ᵀa. Stage one can supply that vector through λ₀, so q₁ solves stage one.

Student: Here is what bothers me. You remove kinetic energy at every step, yet the positions match a method that removes none. Doesn't the projection cool the gas?

Lecturer: Suppose you skip the projection at step n. Then vₙ is replaced by vₙ + M⁻¹Gₙᵀa for some a. Stage one gains the term h M⁻¹Gₙᵀa, and changing λₙ to λₙ + 2a/h cancels it. The same qₙ₊₁ remains a solution, and with the same root it is the one taken. The next v* depends on positions alone, so nothing is passed on. What the projection changes is the velocity at step n, and with it the kinetic energy and the temperature you compute from it.

Student: So could I get the RATTLE velocity from a stored SHAKE trajectory?

Lecturer: Yes. Apply Pₙ to the leaving equation, using Pₙvₙ = vₙ and PₙM⁻¹Gₙᵀ = 0. This gives vₙ = Pₙ[(qₙ₊₁ − qₙ)/h − (h/2)M⁻¹Fₙ]. Stage two gives vₙ = Pₙ[(qₙ − qₙ₋₁)/h + (h/2)M⁻¹Fₙ]. Their average is

  vₙ = Pₙ (qₙ₊₁ − qₙ₋₁)/(2h).

It is the central difference with its constraint-violating part removed.

Student: Put numbers on BCl₃.

Lecturer: Use masses of 10.81 amu for boron and 35.45 amu for chlorine. Let v* consist of a boron velocity u = 300 m/s perpendicular to the plane, with the chlorine atoms at rest. One constraint row responds, the perpendicular component of the centroid condition. It has entries 1 at boron and −1/3 at each chlorine. The distance rows have no perpendicular entries, so this row decouples, and

  Z⊥ = 1/m_B + 3·(1/9)/m_Cl = 1/m_B + 1/(3m_Cl).

With G v* = u, the energy removed is

  ΔK = u²/(2Z⊥) = ½ u² · 3m_B m_Cl/(m_B + 3m_Cl) = 4.58 meV,

which is 90.8 percent of the kinetic energy in v*. The six-distance set would have given G v* = 0 for this motion and would have left the boron atom moving out of the plane.

ROUTE 2: KEEP THE ALLOWED MOTION

Student: That was one long elimination of multipliers. If there is a slip in it, I would not notice. Can you get there without solving for any?

Lecturer: Yes. Start from the motions that are allowed. A velocity t is allowed if G t = 0. The premise is that a constraint impulse does no work on any allowed velocity:

  tᵀM(v − v*) = 0 for every allowed t, and v itself is allowed.

Let the columns of T be a basis of the allowed velocities, and write v = T c. The premise becomes TᵀMT c = TᵀMv*. With A = TᵀMT, which is positive definite,

  v = T A⁻¹ Tᵀ M v*.

Student: That contains neither G nor Z. How do I know it is the same projection?

Lecturer: Put T beside N = M⁻¹Gᵀ to form the square matrix B = [T, N]. Its blocks satisfy

  TᵀMN = (G T)ᵀ = 0, NᵀMN = Z, TᵀMT = A.

So BᵀMB is block diagonal with the invertible blocks A and Z, and B is invertible. Inverting this relation gives M⁻¹ = T A⁻¹Tᵀ + N Z⁻¹Nᵀ. Multiply by M from the right and use NᵀM = G:

  1 = T A⁻¹TᵀM + M⁻¹Gᵀ Z⁻¹ G.

The first term is the projection just found, so it equals 1 − M⁻¹GᵀZ⁻¹G.

Student: And the energy without expanding the square?

Lecturer: By Pythagoras. The kept part v and the removed part w = v* − v satisfy vᵀMw = 0, because v is allowed. Kinetic energies therefore add, and the loss is ½ wᵀMw. With w = N Z⁻¹Gv* and NᵀMN = Z, this is ½ (G v*)ᵀZ⁻¹(G v*).

Student: What does "allowed" mean for one bond?

Lecturer: Any centre-of-mass velocity V, and any relative velocity perpendicular to r. The kinetic energy is ½(mᵢ + mⱼ)|V|² + ½μ|vᵢⱼ|², so the two parts are mass-orthogonal. The projection keeps V and deletes the component of v*ᵢⱼ along r:

  δvᵢⱼ = −(r·v*ᵢⱼ) r/d².

At fixed V, atom i receives the share mⱼ/(mᵢ + mⱼ) = μ/mᵢ of this change, and atom j receives −μ/mⱼ. Those are the bond corrections of the first route. The deleted energy is ½μ(r·v*ᵢⱼ)²/d², again as before.

Student: And for the whole BCl₃ molecule?

Lecturer: The allowed velocities are three translations and three rotations. The equations TᵀMv = TᵀMv* then say that total momentum and total angular momentum are unchanged. So the projected velocity is the rigid-body motion with the momentum and angular momentum of v*. In the boron example the angular momentum about the centre of mass is zero, because boron sits there. All four atoms end with the common perpendicular velocity

  m_B u/(m_B + 3m_Cl) = 27.7 m/s.

The kinetic energy drops from ½m_B u² to ½m_B² u²/(m_B + 3m_Cl). The difference is the ΔK of the first route.

Student: You still owe me the trajectory. Eliminating velocities again would not count as independent.

Lecturer: Use a variational principle for the positions. Let F = −∇U, and give each step the discrete action

  S(a, b) = (b − a)ᵀM(b − a)/(2h) − (h/2)[U(a) + U(b)].

Require that the sum of S(qₙ, qₙ₊₁) over the steps be stationary when an interior point qₙ moves along the constraint surface. Differentiation gives, for every t with Gₙt = 0,

  tᵀ(pₙ⁻ − pₙ⁺) = 0,
  pₙ⁻ = M(qₙ − qₙ₋₁)/h + (h/2)Fₙ,
  pₙ⁺ = M(qₙ₊₁ − qₙ)/h − (h/2)Fₙ.

The arriving and departing momenta agree in every allowed direction.

Student: Where is SHAKE in that?

Lecturer: A vector orthogonal to every t with Gₙt = 0 has the form Gₙᵀa, by linear algebra. So stationarity says pₙ⁺ − pₙ⁻ = −h GₙᵀΛₙ for some Λₙ. Written out, the left side is M(qₙ₊₁ − 2qₙ + qₙ₋₁)/h − hFₙ. That is the SHAKE recursion.

Student: And RATTLE?

Lecturer: Its arriving momentum is pₙ⁻ = Mv*ₙ. The projection preserves allowed components, so tᵀMvₙ = tᵀpₙ⁻. Stage one states that pₙ⁺ differs from Mvₙ by a vector of the form Gₙᵀa, so tᵀpₙ⁺ = tᵀMvₙ. Hence tᵀpₙ⁺ = tᵀpₙ⁻, and RATTLE's positions are stationary.

Student: That is one direction. Does every stationary sequence come from RATTLE?

Lecturer: Given a stationary sequence, define vₙ = Pₙv*ₙ at each interior point. Then pₙ⁺ − Mvₙ has no allowed component, so it has the form Gₙᵀa, and stage one holds with a suitable λₙ. At the first point use v₀ = P₀M⁻¹p₀⁺. Both algorithms therefore have the same solutions, and the same choice of root selects the same sequence. In this picture RATTLE's velocity is the allowed part of a momentum on which both neighbouring steps agree.

WHAT EACH ROUTE ASSUMES

Student: List the premises, so that I know when I may use which.

Lecturer: Both routes share these:

- The masses are positive and constant, and the rows of G are independent at every configuration visited.
- The constraints depend on positions alone, not on time or velocity.
- The time step is constant, and the constraint equations are solved exactly.
- The starts match, and both algorithms take the same root for the new positions.

Route 1 adds:

- The constraint forces have the form −Gᵀ times a multiplier, evaluated at the positions where each stage applies them.
- The force F depends on positions alone. It need not come from a potential.

Route 2 adds:

- The constraint impulse does no work on any allowed velocity. This is equivalent to the force form in Route 1, because the vectors orthogonal to all allowed t are the vectors Gᵀa.
- For the trajectory, F = −∇U with a differentiable U. The projection and its energy loss do not use this premise.

Student: So if I add a friction force −γv to the gas, does the position equivalence survive?

Lecturer: Neither proof covers it. With such a force, F at step n depends on the velocity inserted there, and the projection changes that velocity. The step where the next positions were independent of the projection no longer follows. The projection formula and the energy formula still hold for whatever v* you feed in, since they use M, G and v* alone.